# Separating work-function difference, interface charge and bulk charge in silicon dioxide: a numerical check

```python
"""Flatband voltage of a metal/SiO2/silicon capacitor against oxide thickness.
Result under test: V_FB = W - k*N*t - k*n*t**2/2, with k = 4*pi*C/kappa_ox.
W: gate minus silicon work function (eV); t: oxide thickness (nm);
N: positive interface charges per area (nm^-2); n: uniform positive bulk
charge density (nm^-3); C = e^2/(4 pi eps0) in eV nm (1 in atomic units).
Also tested: least-squares errors, bias of a straight-line fit, and cases
in which the attribution of the terms fails.
Synthetic voltages come from a finite-difference Poisson solution."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from mpmath import polylog

# Rough typical parameters of Al / thermal SiO2 / p-type Si
kappa_ox, kappa_si = 3.9, 11.7
temperature = 300.0
gate_work, affinity, gap = 4.10, 4.05, 1.12       # eV
acceptors, intrinsic, valence_dos = 1e16, 1e10, 2e19  # cm^-3
N_true, n_true = 1e11 * 1e-14, 1e16 * 1e-21       # nm^-2, nm^-3
noise = 0.005                                     # V
C = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # eV nm
kB = sc.k / sc.e                                  # eV/K
kT = kB * temperature
k = 4 * np.pi * C / kappa_ox                      # eV nm


def fermi_depth(T):
    """Midgap minus Fermi level in p-type silicon, constant gap (eV)."""
    ni = intrinsic * (T / 300)**1.5 * np.exp(
        -gap / (2 * kB) * (1 / T - 1 / 300))
    return kB * T * np.log(acceptors / ni)


W_true = gate_work - (affinity + gap / 2 + fermi_depth(temperature))
debye = np.sqrt(kappa_si * kT / (4 * np.pi * C * acceptors * 1e-21))
STEP, SI_CELLS = 0.5, 400                         # nm, number of cells


def surface_potential(t, charge, gate_potential, wave=0.0):
    """Potential at the Si/SiO2 interface from the linearized equation.
    charge holds number per area at each node, starting at the gate."""
    n_ox = int(round(t / STEP))
    kap = np.r_[np.full(n_ox, kappa_ox), np.full(SI_CELLS, kappa_si)]
    screen = kap * wave**2
    screen[n_ox:] += kappa_si / debye**2
    band = np.zeros((3, len(kap) - 1))
    band[1] = (kap[:-1] + kap[1:]) / STEP
    band[1] += STEP / 2 * (screen[:-1] + screen[1:])
    band[0, 1:] = -kap[1:-1] / STEP
    band[2, :-1] = -kap[1:-1] / STEP
    rhs = 4 * np.pi * C * charge[1:-1]
    rhs[0] += kap[0] / STEP * gate_potential
    return solve_banded((1, 1), band, rhs)[n_ox - 1]


def flatband(t, N, density, gate_sheet=0.0, gate_distance=1.0):
    """Gate voltage that makes the silicon flat; density(z), z from Si."""
    n_ox = int(round(t / STEP))
    charge = np.zeros(n_ox + SI_CELLS + 1)
    z = t - STEP * np.arange(n_ox + 1)
    charge[:n_ox + 1] = density(z) * STEP
    charge[n_ox] = charge[n_ox] / 2 + N
    charge[int(round(gate_distance / STEP))] += gate_sheet
    at_zero = surface_potential(t, charge, 0.0)
    at_one = surface_potential(t, charge, 1.0)
    return W_true - at_zero / (at_one - at_zero)


def uniform(value):
    return lambda z: np.full_like(z, value)


def physical(thickness, voltage):
    """W, N, n from a general quadratic least-squares fit."""
    c2, c1, c0 = np.polyfit(thickness, voltage, 2)
    return np.array([c0, -c1 / k, -2 * c2 / k])


# Quadratic law against the Poisson solution
t = np.arange(10.0, 81.0, 10.0)
clean = np.array([flatband(x, N_true, uniform(n_true)) for x in t])
law = W_true - k * N_true * t - k * n_true * t**2 / 2
assert np.allclose(clean, law, atol=1e-8)
truth = np.array([W_true, N_true, n_true])
assert np.allclose(physical(t, clean), truth, rtol=1e-5)

# Etched oxide with a decaying profile: curvature gives the local density
decay = lambda z: 3 * n_true * np.exp(-z / 20.0)
v3 = [flatband(x, N_true, decay) for x in (38.0, 40.0, 42.0)]
local_density = -(v3[0] - 2 * v3[1] + v3[2]) / 4.0 / k
assert abs(local_density / decay(40.0) - 1) < 3e-3  # finite step error

# Orthogonal sums and errors for the symmetric thickness series
M, tbar = len(t), t.mean()
u = t - tbar
m2, m4 = np.mean(u**2), np.mean(u**4)
p2 = u**2 - m2
sd_a = noise / np.sqrt(M)
sd_b = noise / np.sqrt(M * m2)
sd_c = noise / np.sqrt(M * (m4 - m2**2))
sd_W = np.sqrt(sd_a**2 + (tbar * sd_b)**2 + ((tbar**2 - m2) * sd_c)**2)
sd_N = np.sqrt(sd_b**2 + (2 * tbar * sd_c)**2) / k
sd_n = 2 * sd_c / k
corr = -2 * tbar * sd_c / (k * sd_N)

# Synthetic measurement, rounded so that the printed data are the data
rng = np.random.default_rng(12)
data = np.round(clean + noise * rng.standard_normal(M), 4)
sum_V, sum_uV, sum_pV = data.sum(), u @ data, p2 @ data
a, b, c = sum_V / M, sum_uV / (u @ u), sum_pV / (p2 @ p2)
fit = np.array([a - b * tbar + c * (tbar**2 - m2),
                -(b - 2 * tbar * c) / k, -2 * c / k])
assert np.allclose(fit, physical(t, data), rtol=1e-6)
assert np.all(np.abs(fit - truth) < 4 * np.array([sd_W, sd_N, sd_n]))
res_quad = data - (a + b * u + c * p2)
line = np.polyfit(t, data, 1)
res_line = data - np.polyval(line, t)
chi_quad = np.sum(res_quad**2) / noise**2
chi_line = np.sum(res_line**2) / noise**2
assert np.isclose(chi_line - chi_quad, (c / sd_c)**2, rtol=1e-6)
assert chi_quad < 25 and chi_line - chi_quad > 9

# Errors, correlation and mean chi-square from repeated noise
draws = clean + noise * rng.standard_normal((20000, M))
c2, c1, c0 = np.polyfit(t, draws.T, 2)
assert np.allclose([c0.std(), c1.std() / k, 2 * c2.std() / k],
                   [sd_W, sd_N, sd_n], rtol=0.03)
assert abs(np.corrcoef(c1, c2)[0, 1] - corr) < 0.005
lines = np.polyfit(t, draws.T, 1)
res = draws - (np.outer(lines[0], t) + lines[1][:, None])
mean_chi = np.mean(np.sum(res**2, axis=1)) / noise**2
expected_chi = M - 2 + (k * n_true / 2 / sd_c)**2
assert abs(mean_chi / expected_chi - 1) < 0.02

# Bias of a straight-line fit to noiseless voltages
slope, intercept = np.polyfit(t, clean, 1)
bias_N = n_true * tbar
bias_W = k * n_true / 2 * (tbar**2 - m2)
assert np.isclose(-slope / k - N_true, bias_N, rtol=1e-5)
assert np.isclose(intercept - W_true, bias_W, rtol=1e-5)
sd_W_line = np.sqrt(sd_a**2 + (tbar * sd_b)**2)
assert abs(lines[1].std() / sd_W_line - 1) < 0.03

# Same total bulk number in every oxide: half is taken for interface charge
S = 4e10 * 1e-14
alias = physical(t, [flatband(x, N_true, uniform(S / x)) for x in t])
assert np.isclose(alias[1], N_true + S / 2, rtol=1e-5)
assert abs(alias[2]) < 1e-5 * n_true and abs(alias[0] - W_true) < 1e-7

# Sheet at a fixed distance from the gate: only the intercept moves
sheet, distance = 1e11 * 1e-14, 1.0
near = physical(t, [flatband(x, N_true, uniform(n_true), sheet, distance)
                    for x in t])
assert np.isclose(near[0] - W_true, -k * sheet * distance, rtol=1e-4)
assert np.allclose(near[1:], truth[1:], rtol=1e-5)

# Common thickness error
delta = 0.5
moved = physical(t + delta, clean)
shift_W = k * (N_true * delta - n_true * delta**2 / 2)
assert np.isclose(moved[0] - W_true, shift_W, rtol=1e-4)
assert np.isclose(moved[1], N_true - n_true * delta, rtol=1e-5)
assert np.isclose(moved[2], n_true, rtol=1e-5)


# Lateral fluctuations from randomly placed interface charges
def response(q, x):
    inverse = kappa_ox * q / np.tanh(q * x)
    inverse += kappa_si * np.sqrt(q**2 + 1 / debye**2)
    return 4 * np.pi * C / inverse


for q in (0.03, 0.1):
    unit = np.zeros(40 + SI_CELLS + 1)
    unit[40] = 1.0
    direct = surface_potential(20.0, unit, 0.0, q)
    assert abs(direct / response(q, 20.0) - 1) < 2e-3  # grid error


def fluctuation(x, depth=1.0):
    def integrand(log_q):
        q = np.exp(log_q)
        damp = np.exp(-depth * np.sqrt(q**2 + 1 / debye**2))
        return (q * response(q, x) * damp)**2 / (2 * np.pi)
    value = quad(integrand, np.log(1e-6), np.log(15.0), limit=200)[0]
    return np.sqrt(N_true * value)


rms = np.array([fluctuation(10.0), fluctuation(80.0)])
mean_shift = rms**2 / (2 * kT)
gauss = lambda y: np.exp(-y**2 / 2 - (mean_shift[1] + rms[1] * y) / kT)
average = quad(gauss, -12, 12)[0] / np.sqrt(2 * np.pi)
assert abs(average - 1) < 1e-7  # mean hole density equals the doping at this depth only; not the shift of W

# Other neglected effects
trap_number = 1e10 * fermi_depth(temperature)
heat_shift = fermi_depth(temperature) - fermi_depth(temperature + 10)
ratio = acceptors / valence_dos
degenerate = -kT * np.log(float(-polylog(1.5, -ratio)) / ratio)
field = k * (N_true + n_true * t[-1]) * 10
thickness_noise = 0.2 * field / 10
mass, barrier, drop = 0.4, 3.1, 2.0
wave_unit = np.sqrt(2 * mass * sc.m_e * sc.e) / sc.hbar * 1e-9
exponent = 2 * wave_unit * quad(
    lambda x: np.sqrt(barrier - drop * x / t[0]), 0, t[0])[0]
assert field < 1 and exponent > 30

print(f"Inputs: kappa SiO2 {kappa_ox}, Si {kappa_si}; T {temperature:.0f} K")
print(f"Gate work function {gate_work:.2f}, affinity {affinity:.2f} eV")
print(f"Si gap {gap:.2f} eV; acceptors {acceptors:.0e} cm^-3")
print(f"Intrinsic density {intrinsic:.0e} cm^-3")
print(f"Midgap minus Fermi level {fermi_depth(temperature):.4f} eV")
print(f"True W {W_true:.4f} eV")
print(f"True N {N_true*1e14:.2e} cm^-2; true n {n_true*1e21:.2e} cm^-3")
print(f"C {C:.5f} eV nm; k {k:.4f} eV nm; noise {noise*1e3:.1f} mV")
print("t (nm) | clean V | data V | quad resid mV | line resid mV")
for row in zip(t, clean, data, res_quad * 1e3, res_line * 1e3):
    print("%4.0f | %.4f | %.4f | %+.2f | %+.2f" % row)
print(f"Mean t {tbar:.1f} nm; m2 {m2:.1f} nm^2; m4 {m4:.1f} nm^4")
print(f"Sum u^2 {u@u:.0f} nm^2; sum (u^2-m2)^2 {p2@p2:.0f} nm^4")
print(f"Sum V {sum_V:.4f} V; sum uV {sum_uV:.4f} V nm")
print(f"Sum (u^2-m2)V {sum_pV:.3f} V nm^2")
print(f"a {a:.5f} V; b {b:.6e} V/nm; c {c:.5e} V/nm^2")
print(f"Errors: a {sd_a:.2e} V; b {sd_b:.2e} V/nm; c {sd_c:.2e} V/nm^2")
print(f"Quadratic fit W {fit[0]:.4f} +- {sd_W:.4f} eV")
print(f"Quadratic fit N {fit[1]*1e14:.3e} +- {sd_N*1e14:.1e} cm^-2")
print(f"Same N as charge {fit[1]*1e14*sc.e*1e6:.4f} uC/cm2")
print(f"Quadratic fit n {fit[2]*1e21:.3e} +- {sd_n*1e21:.1e} cm^-3")
print(f"Correlation of N and n errors {corr:.3f}")
print(f"Line fit W {line[1]:.4f} +- {sd_W_line:.4f} eV (noise only)")
print(f"Line fit N {-line[0]/k*1e14:.3e} cm^-2")
print(f"Line fit slope {line[0]:.5e} V/nm")
print(f"Predicted line bias: W {bias_W*1e3:+.1f} meV")
print(f"Predicted line bias: N {bias_N*1e14:+.2e} cm^-2")
print(f"Chi-square: quadratic {chi_quad:.2f} (5 degrees of freedom)")
print(f"Chi-square: line {chi_line:.2f} (6 degrees of freedom)")
print(f"c/error {c/sd_c:.2f}; expected line chi-square {expected_chi:.1f}")
print(f"Decaying profile at 40 nm: true {decay(40.0)*1e21:.3e} cm^-3")
print(f"Its density from curvature {local_density*1e21:.3e} cm^-3")
print(f"Constant bulk number {S*1e14:.1e}: fit N {alias[1]*1e14:.2e} cm^-2")
print(f"Gate-side sheet {sheet*1e14:.0e} cm^-2 at {distance:.0f} nm:"
      f" W {(near[0]-W_true)*1e3:+.2f} meV")
print(f"Thickness offset {delta} nm: W {shift_W*1e3:+.2f} meV,"
      f" N {-n_true*delta*1e14:+.1e} cm^-2")
print(f"Random 0.2 nm error at 80 nm: {thickness_noise*1e3:.2f} mV")
print(f"Debye length {debye:.1f} nm")
print(f"Lateral rms at 10, 80 nm: {rms[0]*1e3:.1f}, {rms[1]*1e3:.1f} meV")
print(f"Mean shift that keeps hole density at one nm depth only: {mean_shift[0]*1e3:.1f},"
      f" {mean_shift[1]*1e3:.1f} meV")
print(f"Traps at 1e10 cm^-2/eV, midgap to Fermi: {trap_number:.1e} cm^-2")
print(f"10 K warming, constant gap: W {heat_shift*1e3:+.1f} meV")
print(f"10 percent more doping: W {-kT*np.log(1.1)*1e3:+.2f} meV")
print(f"Hole degeneracy: Fermi level shift {degenerate*1e3:.4f} meV")
print(f"Largest flatband oxide field {field:.4f} MV/cm")
print(f"Tunnelling inputs: barrier {barrier} eV, mass {mass} m_e")
print(f"Tunnel exponent, {drop:.0f} V across 10 nm: {exponent:.1f}")
print(f"Bulk term at 3 nm {k*n_true*9/2*1e3:.3f} mV;"
      f" at 80 nm {k*n_true*6400/2*1e3:.1f} mV")
print("all tests passed")
```

Output:

```
Inputs: kappa SiO2 3.9, Si 11.7; T 300 K
Gate work function 4.10, affinity 4.05 eV
Si gap 1.12 eV; acceptors 1e+16 cm^-3
Intrinsic density 1e+10 cm^-3
Midgap minus Fermi level 0.3572 eV
True W -0.8672 eV
True N 1.00e+11 cm^-2; true n 1.00e+16 cm^-3
C 1.43996 eV nm; k 4.6398 eV nm; noise 5.0 mV
t (nm) | clean V | data V | quad resid mV | line resid mV
  10 | -0.9159 | -0.9159 | -1.34 | -21.57
  20 | -0.9692 | -0.9640 | +1.84 | -1.05
  30 | -1.0272 | -1.0235 | -0.60 | +8.07
  40 | -1.0899 | -1.0862 | -0.46 | +13.99
  50 | -1.1571 | -1.1491 | +5.26 | +19.71
  60 | -1.2291 | -1.2351 | -6.34 | +2.33
  70 | -1.3056 | -1.3088 | +0.14 | -2.75
  80 | -1.3868 | -1.3934 | +1.51 | -18.72
Mean t 45.0 nm; m2 525.0 nm^2; m4 485625.0 nm^4
Sum u^2 4200 nm^2; sum (u^2-m2)^2 1680000 nm^4
Sum V -9.0760 V; sum uV -28.8210 V nm
Sum (u^2-m2)V -48.560 V nm^2
a -1.13450 V; b -6.862143e-03 V/nm; c -2.89048e-05 V/nm^2
Errors: a 1.77e-03 V; b 7.72e-05 V/nm; c 3.86e-06 V/nm^2
Quadratic fit W -0.8691 +- 0.0070 eV
Quadratic fit N 9.183e+10 +- 7.7e+09 cm^-2
Same N as charge 0.0147 uC/cm2
Quadratic fit n 1.246e+16 +- 1.7e+15 cm^-3
Correlation of N and n errors -0.976
Line fit W -0.8257 +- 0.0039 eV (noise only)
Line fit N 1.479e+11 cm^-2
Line fit slope -6.86214e-03 V/nm
Predicted line bias: W +34.8 meV
Predicted line bias: N +4.50e+10 cm^-2
Chi-square: quadratic 3.04 (5 degrees of freedom)
Chi-square: line 59.18 (6 degrees of freedom)
c/error -7.49; expected line chi-square 42.2
Decaying profile at 40 nm: true 4.060e+15 cm^-3
Its density from curvature 4.063e+15 cm^-3
Constant bulk number 4.0e+10: fit N 1.20e+11 cm^-2
Gate-side sheet 1e+11 cm^-2 at 1 nm: W -4.64 meV
Thickness offset 0.5 nm: W +2.31 meV, N -5.0e+08 cm^-2
Random 0.2 nm error at 80 nm: 1.67 mV
Debye length 40.9 nm
Lateral rms at 10, 80 nm: 20.4, 23.7 meV
Mean shift that keeps hole density at one nm depth only: 8.0, 10.8 meV
Traps at 1e10 cm^-2/eV, midgap to Fermi: 3.6e+09 cm^-2
10 K warming, constant gap: W +8.1 meV
10 percent more doping: W -2.46 meV
Hole degeneracy: Fermi level shift 0.0046 meV
Largest flatband oxide field 0.0835 MV/cm
Tunnelling inputs: barrier 3.1 eV, mass 0.4 m_e
Tunnel exponent, 2 V across 10 nm: 93.0
Bulk term at 3 nm 0.209 mV; at 80 nm 148.5 mV
all tests passed
```
